# The Quartic Landau Coefficient of a Second-Order Ferroelectric

**The question**

A uniaxial ferroelectric crystal has a second-order transition at the temperature $T_0$. Near $T_0$ its energy density, measured from that of the nonpolar state, is modelled by

$$F=\tfrac12 a(T-T_0)P^2+\tfrac14 bP^4-EP,\qquad a>0,\quad b>0 .$$

Here $P$ is the polarization along the polar axis and $E$ is the macroscopic field inside the crystal. The coefficients $a$ and $b$ do not depend on temperature. The crystal is a single domain, free of stress, and lies between ideal short-circuited electrodes, so that $E=0$ when no voltage is applied.

Above $T_0$ the small-field susceptibility $\chi=(1/\varepsilon_0)\,dP/dE$ follows $\chi=C/(T-T_0)$ with Curie constant $C=150\,000$ K. At $\Delta T=T_0-T=50$ K below the transition the spontaneous polarization is $P_s=0.20$ C/m². Take $\varepsilon_0=8.854\times10^{-12}$ F/m.

**(a) Express $a$ through the Curie constant and evaluate it.**

*Answer.* At a given field the crystal settles where $F$ is stationary and a minimum with respect to $P$. Setting the first derivative to zero gives the equation of state

$$\frac{\partial F}{\partial P}=a(T-T_0)P+bP^3-E=0
\quad\Longrightarrow\quad E=a(T-T_0)P+bP^3 .$$

Its slope is

$$\frac{dE}{dP}=a(T-T_0)+3bP^2 .$$

Above $T_0$ both terms of the slope are non-negative, so $E$ rises steadily with $P$, and $E=0$ requires $P=0$. The small-field slope is therefore taken at $P=0$, where the term in $b$ vanishes:

$$\chi=\frac{1}{\varepsilon_0}\frac{dP}{dE}=\frac{1}{\varepsilon_0a(T-T_0)} .$$

Comparison with $\chi=C/(T-T_0)$ gives

$$a=\frac{1}{\varepsilon_0C}=\frac{1}{(8.854\times10^{-12})(1.5\times10^{5})}
=7.53\times10^{5}\ \mathrm{J\,m/(C^2\,K)} .$$

The Curie constant thus fixes the quadratic term and says nothing about $b$. A capacitance measurement yields the relative permittivity $1+\chi$ rather than $\chi$. At 50 K above $T_0$ the susceptibility is 3000, so the difference is one part in 3000 and can be ignored here.

**(b) Find the spontaneous polarization below $T_0$, show which solutions are stable, and show that the transition is of second order.**

*Answer.* With $E=0$ and $T-T_0=-\Delta T$ the equation of state factorizes:

$$P\left(-a\Delta T+bP^2\right)=0
\quad\Longrightarrow\quad P=0\quad\text{or}\quad P^2=P_s^2=\frac{a\Delta T}{b}.$$

Stability is decided by the second derivative,

$$\frac{\partial^2F}{\partial P^2}=-a\Delta T+3bP^2 .$$

At $P=0$ it equals $-a\Delta T<0$, so the nonpolar state is a maximum of $F$. At $P=\pm P_s$ we have $bP_s^2=a\Delta T$, and the second derivative is $-a\Delta T+3a\Delta T=2a\Delta T>0$. These two states are minima. They have equal energy, and the sign of $P$ is set by the history of the crystal.

Since $P_s=\sqrt{a\Delta T/b}$, the polarization falls continuously to zero as $T\to T_0$. In this model it would be 0.002 C/m² at 0.005 K below $T_0$: the distance has shrunk by a factor $10^4$ and the polarization by $10^2$.

The polar part of the entropy density follows from $S=-\partial F/\partial T$. The dependence of $P_s$ on $T$ does not contribute to this derivative, because $\partial F/\partial P=0$ in equilibrium. Hence

$$S=-\tfrac12aP_s^2=-\frac{a^2(T_0-T)}{2b}.$$

This vanishes at $T_0$, so there is no latent heat. The heat capacity per volume, $T\,dS/dT$, contains the extra term $Ta^2/(2b)$ below $T_0$ and no such term above it. A continuous entropy with a jump in the heat capacity is what makes the transition second order.

**(c) Find $b$, with its unit.**

*Answer.* Solving $P_s^2=a\Delta T/b$ for $b$ and inserting $a=1/(\varepsilon_0C)$ gives

$$b=\frac{a\Delta T}{P_s^2}=\frac{\Delta T}{\varepsilon_0CP_s^2}.$$

The numerator is $a\Delta T=(7.53\times10^5)(50)=3.76\times10^7$ J m/C², and $P_s^2=0.040$ C²/m⁴. Therefore

$$b=\frac{3.76\times10^{7}}{0.040}\approx9.4\times10^{8}\ \mathrm{J\,m^5/C^4}.$$

For the unit, J m/C² divided by C²/m⁴ is J m⁵/C⁴. Multiplied by $P^4$ in C⁴/m⁸ it gives J/m³, an energy density, as it must.

As a check, the lowest minimum of $F$ was located numerically for these values of $a\Delta T$ and $b$. It lies at 0.200000 C/m², the polarization from which $b$ was obtained.

The formula can be read physically. The quadratic term drives the crystal away from $P=0$ with strength $a\Delta T$, and the quartic term stops the growth. If the polarization comes to rest at a small value for a given drive, the restoring term must be strong, so $b$ varies as $1/P_s^2$.

**(d) A student measures the susceptibility below $T_0$ instead, fits it to $\chi=C'/(T_0-T)$, and uses $C'$ in place of $C$. What value of $b$ results?**

*Answer.* Below $T_0$ the small-field slope must be taken at $P=P_s$, not at $P=0$. From part (b),

$$\left.\frac{dE}{dP}\right|_{P_s}=2a\Delta T
\quad\Longrightarrow\quad
\chi=\frac{1}{2\varepsilon_0a\Delta T}=\frac{C}{2\Delta T}.$$

The fitted constant is therefore $C'=C/2$. At 50 K below $T_0$ the susceptibility is 1500, half its value at 50 K above. With $C/2$ in the formula of part (c), and $\Delta T$ and $P_s$ unchanged, the student finds $1.9\times10^9$ J m⁵/C⁴, which is twice the correct value.

The factor of two arises because the quartic term also stiffens the polar state. It contributes $3bP_s^2=3a\Delta T$ to the slope, against $-a\Delta T$ from the quadratic term. Within this quartic model the data below $T_0$ can still be used, provided that $C=2C'$ is inserted. A positive sixth-order term, as considered in part (f), stiffens the polar state further and makes $C'$ smaller than $C/2$.

**(e) Another laboratory writes the energy as $\alpha P^2+\beta P^4-EP$. What is its $\beta$? How do small errors in $P_s$ and $T_0$ affect the result?**

*Answer.* The two expressions describe the same energy for every $P$, so their coefficients must agree power by power:

$$\alpha=\tfrac12a(T-T_0),\qquad \beta=\tfrac14b\approx2.4\times10^{8}\ \mathrm{J\,m^5/C^4}.$$

A quartic coefficient has no meaning until its prefactor is stated. The value in part (c) belongs to the prefactor $\tfrac14$.

For the errors, suppose that incomplete poling makes the polarization read 5% low, with $C$ and $\Delta T$ correct. Then

$$b_{\text{apparent}}=\frac{b}{0.95^2}=1.108\,b\approx1.04\times10^{9}\ \mathrm{J\,m^5/C^4},$$

which is 11% above the correct value. The relative error roughly doubles because $P_s$ enters squared. An error in $T_0$ enters through $\Delta T$, to which $b$ is proportional: with $C$ and $P_s$ unchanged, 1 K out of 50 K changes $b$ by 2%. The error is larger if $C$ is calculated with the same wrong $T_0$. Suppose that $C=\chi(T-T_0)$ is taken from one reading at 50 K above the transition and that $T_0$ is set 1 K too high. Then $\Delta T$ is 2% too large and $C$ is 2% too small, so $b=\Delta T/(\varepsilon_0CP_s^2)$ comes out about 4% too large.

**(f) Suppose a term $\tfrac16cP^6$ with $c>0$ belongs in the energy. What does the single measurement then determine, and how could a second one at 25 K below $T_0$ help?**

*Answer.* The new term adds $cP^5$ to the equation of state. For $E=0$ and $P\neq0$, division by $P$ gives

$$a\Delta T=bP_s^2+cP_s^4
\quad\Longrightarrow\quad b+cP_s^2=\frac{a\Delta T}{P_s^2}\approx9.4\times10^{8}\ \mathrm{J\,m^5/C^4}.$$

One measurement fixes this sum and not $b$ alone. Two rough magnitudes of $c$ show what is at stake:

- For $c=10^{9}$ J m⁹/C⁶, $cP_s^2=4\times10^7$ J m⁵/C⁴. This is 4% of the sum, and $b=9.0\times10^8$ J m⁵/C⁴.
- For $c=10^{10}$ J m⁹/C⁶, $cP_s^2=4\times10^8$ J m⁵/C⁴. This is 43% of the sum, and $b=5.4\times10^8$ J m⁵/C⁴.

At 25 K below $T_0$ the drive is halved. Let $x=P^2$ there, so that $bx+cx^2=\tfrac12a\Delta T$. The positive root is

$$x=\frac{-b+\sqrt{b^2+2c\,a\Delta T}}{2c}.$$

If $c=0$, the equation gives directly $x/P_s^2=0.500$. The two values of $c$ above give 0.511 and 0.602. The ratio exceeds one half for the following reason. At the trial value $x=\tfrac12P_s^2$ the left side is $\tfrac12bP_s^2+\tfrac14cP_s^4$, which is smaller than the required $\tfrac12bP_s^2+\tfrac12cP_s^4$, so $x$ must be larger. Detecting the smaller $c$ requires $P^2$ to about 2%, hence $P$ to about 1%.

The sum can be positive even when $b$ is negative. This happens for $c>9.4\times10^8/0.040\approx2.4\times10^{10}$ J m⁹/C⁶. The transition is then no longer second order. At $T=T_0$ the equation of state gives $P^2=-b/c$, and the energy there is

$$F=P^4\left(\frac b4+\frac{cP^2}{6}\right)=P^4\left(\frac b4-\frac b6\right)=\frac{bP^4}{12}<0 .$$

In equilibrium the crystal is therefore already polar at $T_0$: the polar state became the one of lower energy at a higher temperature, and there the equilibrium polarization jumps. The statement that the transition is second order is therefore an essential part of the data.

**(g) The polarization strains the crystal. Add the elastic energy $\tfrac12K(s-QP^2)^2$, with strain $s$ measured from the nonpolar state. Compare a free crystal with one held at $s=0$, using the rough values $K=10^{11}$ Pa and $Q=0.1$ m⁴/C².**

*Answer.* In a free crystal $s$ adjusts until the energy is stationary: $K(s-QP^2)=0$, so $s=QP^2$. The elastic energy is then zero and $b$ is unchanged. At 50 K below $T_0$ the strain is $0.1\times0.040=0.0040$, or 0.40%.

If $s=0$ is enforced, the elastic energy becomes

$$\tfrac12KQ^2P^4=\tfrac14\left(2KQ^2\right)P^4,
\qquad\text{so}\qquad b_{\text{cl}}=b+2KQ^2 .$$

With $2KQ^2=2\times10^9$ J m⁵/C⁴ this gives $b_{\text{cl}}\approx2.9\times10^9$ J m⁵/C⁴, about three times the free value. The polarization at the same $\Delta T$ falls to

$$P=\sqrt{\frac{a\Delta T}{b_{\text{cl}}}}=\sqrt{\frac{3.76\times10^7}{2.94\times10^9}}\approx0.11\ \mathrm{C/m^2}.$$

A quartic coefficient thus belongs to a mechanical condition as well as to a prefactor. If the strain is held at some other value $s_0$, the cross term $-KQs_0P^2$ also changes the quadratic term. Writing it as $-\tfrac12(2KQs_0)P^2$ shows that it moves the transition temperature by $2KQs_0/a$. This estimate uses one strain component; a real crystal requires the full elastic tensor.

**(h) The crystal is a plate of thickness $L$ polarized normal to its faces, and an empty gap of total thickness $d$ separates it from the short-circuited electrodes. How large may the gap be before the uniform polarization disappears at 50 K below $T_0$?**

*Answer.* Let $E$ be the field in the plate and $E_g$ the field in the gap. Zero voltage and continuity of the electric displacement require

$$EL+E_gd=0,\qquad \varepsilon_0E_g=\varepsilon_0E+P .$$

Inserting $E_g=E+P/\varepsilon_0$ into the first equation gives

$$E(L+d)=-\frac{Pd}{\varepsilon_0}
\quad\Longrightarrow\quad E=-\frac{fP}{\varepsilon_0},\qquad f=\frac{d}{L+d}.$$

The field opposes the polarization. The electrodes carry the charge density $\varepsilon_0E_g=(1-f)P$, so $f$ is the fraction of the bound surface charge that they leave uncompensated. Substituting this field into the equation of state and dividing by $P$ gives

$$-\frac{f}{\varepsilon_0}=-a\Delta T+bP^2
\quad\Longrightarrow\quad
P^2=\frac{a\Delta T}{b}\left(1-\frac{f}{\varepsilon_0a\Delta T}\right)=P_s^2\left(1-\frac{fC}{\Delta T}\right),$$

where $\varepsilon_0a=1/C$ was used. The uniform polar state disappears at

$$f=\frac{\Delta T}{C}=\frac{50}{150\,000}=3.3\times10^{-4}.$$

In this model, which lets no charge cross the gap, the gap may thus be at most about 1/3000 of the plate thickness. Already at $f=10^{-4}$ the polarization is $0.20\sqrt{1-0.30}=0.167$ C/m². If this reading were combined with the ideal $T_0$, the apparent $b$ would be too large by the factor $1/0.70$, or 43%. If the transition temperature is measured in the same plate, it is lower by $fC=15$ K; then $\Delta T$ and $P^2$ are reduced by the same factor 0.70, and $b$ comes out correctly.

The sensitivity reflects the size of the field without electrodes, $P_s/\varepsilon_0=226$ MV/cm, which is far beyond what a solid can sustain. A real plate may avoid the field by splitting into domains of opposite polarization, a state that this uniform model does not contain.

The gap has a limit of its own. The field in it is $E_g=(1-f)P/\varepsilon_0$, which is about 190 MV/cm for $P=0.167$ C/m². At such a field electrons are emitted even into vacuum, so charge would cross the gap and compensate part of the polarization. The values for $f=10^{-4}$ therefore illustrate the electrostatics of incomplete screening, not a state that a real empty gap could sustain.

**(i) How do the data and the result compare with real ferroelectrics?**

*Answer.* A Curie constant of order $10^5$ K is roughly typical of displacive oxide perovskites, and a polarization of 0.2 C/m², or 20 µC/cm², is of a usual size for them. For order–disorder ferroelectrics, with Curie constants of roughly $10^3$ K, the value used here would be far too large. Several well-known perovskites, barium titanate among them, have a first-order transition in bulk form at ambient pressure, and part (c) does not apply to them. In a thin film on a thick substrate the in-plane strain is held, so the stress-free assumption fails; part (g) shows for a single strain component how holding the strain changes $b$, but the size of the change in a film, which is free along its normal, requires the full elastic tensor. For a free, well-poled crystal with good electrodes, the sixth-order term can be the largest correction estimated here: it amounts to 4% and 43% of the result for the two values of $c$ considered. Critical fluctuations very close to $T_0$ are also neglected, and the given data do not suffice to estimate them. The numerical output below lists the values to more digits than the data justify; for the stated model, $b\approx9.4\times10^8$ J m⁵/C⁴ is a sensible precision.

## Computed values

```
Vacuum permittivity eps0: 8.8542e-12 F/m
Curie constant C: 150000 K
Distance below T0: 50 K
Spontaneous polarization Ps: 0.20 C/m^2
Ps converted: 20 uC/cm^2
Coefficient a: 7.5294e+05 J m/(C^2 K)
Product a*dT: 3.7647e+07 J m/C^2
Ps squared: 0.040 C^2/m^4
Quartic coefficient b (prefactor 1/4): 9.4117e+08 J m^5/C^4
beta in alpha P^2 + beta P^4: 2.3529e+08 J m^5/C^4
Ps found from energy minimum: 0.200000 C/m^2
P at 0.005 K below T0: 0.00200 C/m^2
chi at 50 K above T0: 3000 (no unit)
chi at 50 K below T0: 1500 (no unit)
b if C/2 is wrongly used as C: 1.8823e+09 J m^5/C^4
b if Ps is read 5% low: 1.0429e+09 J m^5/C^4
  excess over b: 10.8 %
P^2 ratio, 25 K to 50 K, c = 0: 0.500 (no unit)
Rough sixth-order c: 1e+09 J m^9/C^6
  share of c Ps^2 in the result: 4.3 %
  remaining b: 9.012e+08 J m^5/C^4
  P^2 ratio, 25 K to 50 K: 0.511 (no unit)
Rough sixth-order c: 1e+10 J m^9/C^6
  share of c Ps^2 in the result: 42.5 %
  remaining b: 5.412e+08 J m^5/C^4
  P^2 ratio, 25 K to 50 K: 0.602 (no unit)
Rough stiffness K: 1e+11 Pa
Rough electrostriction Q: 0.1 m^4/C^2
Free spontaneous strain: 0.40 %
Quartic coefficient, clamped: 2.941e+09 J m^5/C^4
Polarization, clamped: 0.113 C/m^2
Unscreened field Ps/eps0: 226 MV/cm
Unscreened fraction that removes P: 3.33e-04 (no unit)
P at unscreened fraction 1e-04: 0.167 C/m^2
```
